# Fibonacci Braid Words for a Hadamard Gate by Phase-Free Search: a program that tests the result

```python
"""Best Fibonacci-anyon braid words for the Hadamard gate H.

Result under test: a nearest-neighbour search over pairs of short braids finds
the word U minimizing d = min_alpha ||U - exp(i alpha) H|| (operator norm),
with d = sqrt(2 - |Tr(H^dagger U)|).  No finite word reaches d = 0, and
d >= 1/(2 cosh(2 n2 rho)), cosh(rho) = golden ratio, where n2 counts the
letters sigma2 and its inverse.
Letters: A = sigma1, a = its inverse, B = sigma2, b = its inverse.
Words are matrix products, so the rightmost letter acts first.
"""
import itertools
import numpy as np
from scipy.constants import golden as phi
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree
from scipy.stats import unitary_group

rng = np.random.default_rng(7)
F = np.array([[1 / phi, phi ** -0.5], [phi ** -0.5, -1 / phi]])
R = np.diag(np.exp(1j * np.pi * np.array([-4, 3]) / 5))
sigma1, sigma2 = R, F @ R @ F
generators = np.array([sigma1, sigma1.conj().T, sigma2, sigma2.conj().T])
H = np.array([[1, 1], [1, -1]], complex) / np.sqrt(2)
SYMBOLS = "AaBb"


# ---------- consistency of the anyon data (label 0 = vacuum, 1 = tau) ----------
def allowed(a, b, c):
    return a + b + c != 1


def f_symbol(a, b, c, d, e, f):
    if not (allowed(a, b, e) and allowed(e, c, d)
            and allowed(b, c, f) and allowed(a, f, d)):
        return 0.0
    return F[e, f] if a == b == c == d == 1 else 1.0


pentagon_error = 0.0
for a, b, c, d, e, f, g, k, l in itertools.product((0, 1), repeat=9):
    left = f_symbol(f, c, d, e, g, l) * f_symbol(a, b, l, e, f, k)
    right = sum(f_symbol(a, b, c, g, f, h) * f_symbol(a, h, d, e, g, k)
                * f_symbol(b, c, d, k, h, l) for h in (0, 1))
    pentagon_error = max(pentagon_error, abs(left - right))
hexagon_error = np.abs(R @ F @ R - F @ np.diag([1, R[1, 1]]) @ F).max()
assert pentagon_error < 1e-12 and hexagon_error < 1e-12
assert np.allclose(sigma1 @ sigma2 @ sigma1, sigma2 @ sigma1 @ sigma2)


def is_scalar(matrix):
    return np.allclose(matrix, matrix[0, 0] * np.eye(2), atol=1e-10)


projective_order = next(n for n in range(1, 50)
                        if is_scalar(np.linalg.matrix_power(sigma1, n)))
assert projective_order == 10
assert not np.allclose(sigma1 @ sigma2, sigma2 @ sigma1)


# ---------- phase-free operator distance ----------
def distance(U, V):
    return np.sqrt(max(0.0, 2 - abs(np.trace(U.conj().T @ V))))


def scanned_distance(U, V):
    """Minimize the operator norm over the phase, without the trace formula."""
    def cost(angle):
        return np.linalg.norm(U - np.exp(1j * angle) * V, 2)
    grid = np.linspace(0, 2 * np.pi, 201)
    start = grid[np.argmin([cost(t) for t in grid])]
    step = grid[1]
    return minimize_scalar(cost, bounds=(start - step, start + step),
                           method="bounded", options={"xatol": 1e-11}).fun


for _ in range(15):
    U, V = unitary_group.rvs(2, size=2, random_state=rng)
    assert abs(distance(U, V) - scanned_distance(U, V)) < 1e-7


# ---------- gates as points on the three-sphere: first row of SU(2) ----------
def first_row(U):
    return (U / np.sqrt(np.linalg.det(U) + 0j))[0]


def multiply(p, q):
    a, b, c, d = p[..., 0], p[..., 1], q[..., 0], q[..., 1]
    return np.stack([a * c - b * d.conj(), a * d + b * c.conj()], axis=-1)


def coordinates(p):
    return np.column_stack([p[:, 0].real, p[:, 0].imag, p[:, 1].real, p[:, 1].imag])


HASH = rng.integers(2 ** 60, 2 ** 62, size=4) | 1


def keys(p):
    """Integer key that ignores the sign of the SU(2) matrix."""
    x = coordinates(p)
    sign = np.where(x @ np.array([0.5377, 0.2319, 0.7713, 0.4191]) < 0, -1, 1)
    return np.rint(x * sign[:, None] * 1e7).astype(np.int64) @ HASH


MAX_RADIUS = 15
generator_rows = np.array([first_row(g) for g in generators])
elements = np.array([[1, 0]], complex)
parent, letter, length = np.array([-1]), np.array([-1]), np.array([0])
seen = keys(elements)
ball_size = [1]
frontier = np.array([0])
for radius in range(1, MAX_RADIUS + 1):
    candidates = np.concatenate([multiply(elements[frontier], g) for g in generator_rows])
    parents = np.tile(frontier, 4)
    letters = np.repeat(np.arange(4), len(frontier))
    candidate_keys = keys(candidates)
    _, first = np.unique(candidate_keys, return_index=True)
    new = first[~np.isin(candidate_keys[first], seen)]
    frontier = len(elements) + np.arange(len(new))
    elements = np.concatenate([elements, candidates[new]])
    parent = np.concatenate([parent, parents[new]])
    letter = np.concatenate([letter, letters[new]])
    length = np.concatenate([length, np.full(len(new), radius)])
    seen = np.concatenate([seen, candidate_keys[new]])
    ball_size.append(len(elements))


def word_of(index):
    word = []
    while parent[index] >= 0:
        word.append(int(letter[index]))
        index = parent[index]
    return word[::-1]


def matrix_of(word, gates=generators):
    U = np.eye(2, dtype=complex)
    for g in word:
        U = U @ gates[g]
    return U


def search(radius, bound):
    """Best product of two braids of length <= radius; shortest word among ties."""
    n = ball_size[radius]
    ball = elements[:n]
    points = coordinates(ball)
    tree = cKDTree(np.vstack([points, -points]))
    inverses = np.column_stack([ball[:, 0].conj(), -ball[:, 1]])
    targets = coordinates(multiply(first_row(H), inverses))
    found, index = tree.query(targets, distance_upper_bound=bound)
    ties = np.flatnonzero(found < found.min() + 1e-10)
    left = index[ties] % n
    pick = np.argmin(length[left] + length[ties])
    return found.min(), word_of(left[pick]) + word_of(ties[pick])


# ---------- unwanted channel phase at every exchange ----------
epsilon = 1e-3
error1 = np.diag(np.exp(-0.5j * epsilon * np.array([1, -1])))
error2 = F @ error1 @ F
noisy_generators = np.array([generators[0] @ error1, generators[1] @ error1,
                             generators[2] @ error2, generators[3] @ error2])


# ---------- exact arithmetic in Z[w], w = exp(i pi/5), w^5 = -1 ----------
def canonical(x):
    return [x[0] - x[4], x[1] + x[4], x[2] - x[4], x[3] + x[4], 0]


def ring_product(x, y):
    out = [0] * 5
    for i, j in itertools.product(range(5), repeat=2):
        out[(i + j) % 5] += (-1 if i + j >= 5 else 1) * x[i] * y[j]
    return canonical(out)


def ring_matmul(P, Q):
    return [[[s + t for s, t in zip(ring_product(P[i][0], Q[0][j]),
                                    ring_product(P[i][1], Q[1][j]))]
             for j in (0, 1)] for i in (0, 1)]


zero, one = [0] * 5, [1, 0, 0, 0, 0]
inv_phi, minus_inv_phi = [-1, 1, 0, 0, -1], [1, -1, 0, 0, 1]
F_ring = [[inv_phi, one], [inv_phi, minus_inv_phi]]
R_ring = [[[0, -1, 0, 0, 0], zero], [zero, [0, 0, 0, 1, 0]]]
R_ring_inverse = [[[0, 0, 0, 0, 1], zero], [zero, [0, 0, -1, 0, 0]]]
ring_generators = [R_ring, R_ring_inverse] + [
    ring_matmul(ring_matmul(F_ring, r), F_ring) for r in (R_ring, R_ring_inverse)]


def exact_probability(word):
    """Integers (a, b) with |U_00|^2 = a + b*phi."""
    U = [[one, zero], [zero, one]]
    for g in word:
        U = ring_matmul(U, ring_generators[g])
    u = U[0][0]
    conjugate = [u[0], -u[4], -u[3], -u[2], -u[1]]
    c = ring_product(u, conjugate)
    assert c[1] == 0 and c[3] == -c[2]
    return c[0] - c[2], c[2]


# Conjugate representation w -> w^3, phi -> -1/phi, multiplied in floating point
w3 = np.exp(3j * np.pi / 5)
R_conj = np.diag([-w3, w3 ** 3])
F_conj = np.array([[-phi, 1], [-phi, phi]])
conjugate_generators = np.array([R_conj, R_conj.conj(), F_conj @ R_conj @ F_conj,
                                 F_conj @ R_conj.conj() @ F_conj])
rho = np.arccosh(phi)

# ---------- run the search for increasing maximum length ----------
rows = []
bound = 2.0
for radius in (2, 3, 4, 6, 8, 10, 12, 14, 15):
    d, word = search(radius, bound)
    bound = d * (1 + 1e-7) + 1e-9
    U = matrix_of(word)
    overlap = np.trace(H.conj().T @ U)
    phase = overlap / abs(overlap)
    assert abs(np.linalg.norm(U - phase * H, 2) - d) < 1e-9
    exponent = sum(1 if g in (0, 2) else -1 for g in word)
    assert abs(phase ** 2 + np.exp(-1j * np.pi * exponent / 5)) < 1e-9
    n2 = sum(g >= 2 for g in word)
    a, b = exact_probability(word)
    x, x_conj = a + b * phi, a + b * (1 - phi)
    assert abs(x - abs(U[0, 0]) ** 2) < 1e-7
    direct_conj = abs(matrix_of(word, conjugate_generators)[0, 0]) ** 2
    assert abs(x_conj / direct_conj - 1) < 1e-7
    assert x_conj <= np.cosh(n2 * rho) ** 2 * (1 + 1e-9)
    norm = (2 * a - 1) ** 2 + (2 * a - 1) * 2 * b - (2 * b) ** 2
    assert norm % 2 == 1 and abs(2 * x - 1) <= 2 * d + 1e-7
    lower = 1 / (2 * np.cosh(2 * n2 * rho))
    assert d >= lower
    noisy = distance(H, matrix_of(word, noisy_generators))
    assert abs(noisy - d) <= 2 * len(word) * np.sin(epsilon / 4) + 1e-9
    rows.append(dict(cap=2 * radius, d=d, word=word, n2=n2, noisy=noisy, lower=lower,
                     exponent=exponent, phase=phase, a=a, b=b, x=x,
                     x_conj=x_conj, norm=norm, U=U))

# ---------- brute force over every word up to length 8 ----------
all_gates = np.eye(2, dtype=complex)[None]
brute_best = {}
running = 2.0
for n in range(1, 9):
    all_gates = np.einsum("nij,gjk->ngik", all_gates, generators).reshape(-1, 2, 2)
    overlaps = np.einsum("ij,nji->n", H, all_gates)
    size = np.abs(overlaps)
    phases = np.where(size > 1e-12, overlaps / np.maximum(size, 1e-12), 1)
    running = min(running, np.linalg.norm(all_gates - phases[:, None, None] * H,
                                          2, axis=(1, 2)).min())
    brute_best[n] = running
for row in rows:
    if row["cap"] in brute_best:
        assert abs(row["d"] - brute_best[row["cap"]]) < 1e-9

# ---------- meaning of the final distance ----------
best = rows[-1]
U, d = best["U"], best["d"]
assert abs(scanned_distance(U, H) - d) < 1e-7
worst_error = d * np.sqrt(1 - d ** 2 / 4)
mean_infidelity = 2 * worst_error ** 2 / 3
states = rng.normal(size=(40000, 2)) + 1j * rng.normal(size=(40000, 2))
states /= np.linalg.norm(states, axis=1)[:, None]
infidelity = 1 - np.abs(np.einsum("ni,ij,nj->n", states.conj(), H @ U, states)) ** 2
assert abs(np.sqrt(infidelity.max()) / worst_error - 1) < 1e-3
assert abs(infidelity.mean() / mean_infidelity - 1) < 0.02  # sampling error

raw_entry_difference = np.abs(U - H).max()
modulus_difference = np.abs(np.abs(U) - np.abs(H)).max()
decoy = np.linalg.matrix_power(sigma1, 5) @ U
decoy_modulus = np.abs(np.abs(decoy) - np.abs(H)).max()
decoy_distance = distance(decoy, H)
assert abs(decoy_modulus - modulus_difference) < 1e-12
assert decoy_distance > np.sqrt(2) - d - 1e-9

growth = ball_size[15] / ball_size[14]
assert 0.5 < ball_size[7] * growth ** 7 / ball_size[14] < 2
estimated_gates = ball_size[15] * growth ** 15
estimated_distance = (3 * np.pi / (4 * estimated_gates)) ** (1 / 3)
assert 0.1 < d / estimated_distance < 10  # order-of-magnitude estimate only

# ---------- output ----------
print(f"golden ratio phi = {phi:.6f}; rho = {rho:.6f}")
print(f"pentagon error < 1e-12: {pentagon_error < 1e-12}; hexagon: {hexagon_error < 1e-12}")
print(f"projective order of sigma1 = {projective_order}")
print(f"distinct gates, length <= 4, 8, 14, 15: "
      f"{ball_size[4]}, {ball_size[8]}, {ball_size[14]}, {ball_size[15]}")
print(f"last growth factor per letter = {growth:.4f}")
print(f"channel phase error epsilon = {epsilon:.1e} rad per exchange")
print("max length | word length | n2 | d | d with epsilon | lower bound")
for row in rows:
    print(f"{row['cap']:3d} | {len(row['word']):3d} | {row['n2']:3d} | {row['d']:.6f} | "
          f"{row['noisy']:.6f} | {row['lower']:.2e}")
print("best words (A,a = sigma1,inverse; B,b = sigma2,inverse):")
for row in rows:
    print(f"{row['cap']:3d}: " + "".join(SYMBOLS[g] for g in row["word"]))
print(f"brute-force best d, all words of length <= 8: {brute_best[8]:.6f}")
print("For the best word of the last row:")
print(f"exponent sum = {best['exponent']}")
print(f"removed phase alpha = {np.angle(best['phase']) / np.pi:.4f} pi rad")
for i in (0, 1):
    print(f"U row {i}: " + ", ".join(f"{z.real:+.6f}{z.imag:+.6f}i" for z in U[i]))
aligned = U / best["phase"]
for i in (0, 1):
    print(f"phase-free row {i}: " + ", ".join(f"{z.real:+.6f}{z.imag:+.6f}i" for z in aligned[i]))
print(f"operator distance d = {d:.8f}")
print(f"worst-case output trace distance = {worst_error:.8f}")
print(f"mean infidelity: formula {mean_infidelity:.4e}, sampled {infidelity.mean():.4e}")
print(f"largest raw entry difference |U-H| = {raw_entry_difference:.6f}")
print(f"largest difference of entry moduli = {modulus_difference:.3e}")
print(f"after prefix AAAAA: moduli {decoy_modulus:.3e}, distance {decoy_distance:.6f}")
print(f"|U00|^2 = a+b*phi: a = {best['a']}, b = {best['b']}, value {best['x']:.8f}")
print(f"conjugate x' = {best['x_conj']:.6f}; odd integer norm = {best['norm']}")
print(f"estimated gates of length <= 30 = {estimated_gates:.3e}")
print(f"uniform-distribution estimate of d = {estimated_distance:.3e}")
print("verified")
```

It prints:

```
golden ratio phi = 1.618034; rho = 1.061275
pentagon error < 1e-12: True; hexagon: True
projective order of sigma1 = 10
distinct gates, length <= 4, 8, 14, 15: 90, 1314, 59274, 111642
last growth factor per letter = 1.8835
channel phase error epsilon = 1.0e-03 rad per exchange
max length | word length | n2 | d | d with epsilon | lower bound
  4 |   3 |   2 | 0.119088 | 0.119550 | 1.43e-02
  6 |   3 |   1 | 0.119088 | 0.118628 | 1.18e-01
  8 |   3 |   1 | 0.119088 | 0.118628 | 1.18e-01
 12 |  12 |   5 | 0.066054 | 0.066913 | 2.46e-05
 16 |  13 |   7 | 0.029155 | 0.028452 | 3.53e-07
 20 |  19 |   7 | 0.017575 | 0.019097 | 3.53e-07
 24 |  23 |  10 | 0.004822 | 0.005335 | 6.05e-10
 28 |  26 |  16 | 0.002991 | 0.004739 | 1.78e-15
 30 |  30 |  17 | 0.002064 | 0.002874 | 2.13e-16
best words (A,a = sigma1,inverse; B,b = sigma2,inverse):
  4: BAB
  6: ABA
  8: ABA
 12: AbbAAbAAAbba
 16: aBaBaBBBaBaBa
 20: AAAAbAbbbAbAbAAbaaa
 24: AAbAbbAAbAbABaBaBaBaaBa
 28: bbbAbbbAbAAbAbAbAbbbbAAAbb
 30: AbAbAbAbAbbAbbAAbbAAAbbbAbbbbA
brute-force best d, all words of length <= 8: 0.119088
For the best word of the last row:
exponent sum = -4
removed phase alpha = -0.1000 pi rad
U row 0: +0.671756-0.216985i, +0.673649-0.218766i
U row 1: +0.673581-0.218975i, -0.671003+0.219304i
phase-free row 0: +0.705930+0.001219i, +0.708280+0.000110i
phase-free row 1: +0.708280-0.000110i, -0.705930+0.001219i
operator distance d = 0.00206424
worst-case output trace distance = 0.00206423
mean infidelity: formula 2.8407e-06, sampled 2.8373e-06
largest raw entry difference |U-H| = 0.222256
largest difference of entry moduli = 1.176e-03
after prefix AAAAA: moduli 1.176e-03, distance 1.413549
|U00|^2 = a+b*phi: a = 92599110, b = -57229397, value 0.49833873
conjugate x' = 127968822.501661; odd integer norm = -850361
estimated gates of length <= 30 = 1.487e+09
uniform-distribution estimate of d = 1.166e-03
verified
```
